# Oscillatory interlayer coupling averaged over a rough spacer: a numerical check

```python
"""
Result under test: a coupling J0*cos(q*D + phi), q = 2*pi/period, averaged
over Gaussian spacer thickness D (standard deviation sigma), keeps its phase
and retains the fraction F = exp(-2*pi^2*sigma^2/period^2) of its amplitude.
For sigma = 0.15 nm: 17 percent at period 0.5 nm, 64 percent at 1.0 nm.
Also sized: other thickness distributions, whole atomic layers, an amplitude
that varies with thickness, temperature, and twist of the magnetization.
Lengths are in nm and couplings in mJ/m2 unless a name says otherwise.
Energy per area is -J*cos(theta), theta = angle between the magnetizations.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

sigma = 0.15
periods = (0.5, 1.0)
mean_thickness = 2.0
layer_spacing = 0.22          # rough Rh(111) spacing
smooth_amplitude = 0.5
temperature = 300.0           # K
velocity = 5.0e5              # m/s
magnetic_thickness = 3.0
stiffness = 10.0e-12          # J/m
lateral_period = 20.0


def retained(q):
    return np.exp(-0.5 * (q * sigma) ** 2)


def gaussian_average(function):
    """Average of function(u) over the Gaussian deviation u, by quadrature."""
    def integrand(u):
        weight = np.exp(-0.5 * (u / sigma) ** 2)
        return function(u) * weight / (sigma * np.sqrt(2 * np.pi))
    return quad(integrand, -8 * sigma, 8 * sigma, limit=300,
                epsabs=1e-11, epsrel=1e-10)[0]


def thermal_argument(thickness):
    return (2 * np.pi * const.k * temperature * thickness * 1e-9
            / (const.hbar * velocity))


def envelope(thickness):
    x = thermal_argument(thickness)
    return x / np.sinh(x) / thickness ** 2


def layer_average(center, q, phase):
    """Explicit average over whole layers with Gaussian weights."""
    thickness = layer_spacing * np.arange(0, 41)
    weight = np.exp(-0.5 * ((thickness - center) / sigma) ** 2)
    return np.sum(weight * np.cos(q * thickness + phase)) / weight.sum()


def relaxed_energy_gain(mean_j, delta_j, bending, theta):
    """Minimize the nonlinear energy of two oppositely twisting layers."""
    s = 2 * np.pi * np.arange(128) / 128
    orders = np.arange(1, 6)
    waves = np.cos(np.outer(orders, s))
    coupling = mean_j + delta_j * np.cos(s)

    def energy(coefficients):
        twist = coefficients @ waves
        bend = bending * np.sum(orders ** 2 * coefficients ** 2)
        return bend - np.mean(coupling * np.cos(theta + 2 * twist))

    start = np.zeros(len(orders))
    best = minimize(energy, start, method="BFGS", options={"gtol": 1e-7})
    return energy(start) - best.fun, np.max(np.abs(best.x @ waves))


# Thermal factor from the Fermi-function derivative, y = energy/(kB*T).
x_mean = thermal_argument(mean_thickness)
thermal_factor = x_mean / np.sinh(x_mean)
thermal_numeric = quad(
    lambda y: np.cos(y * x_mean / np.pi) / (4 * np.cosh(y / 2) ** 2),
    -50, 50, limit=300)[0]
assert abs(thermal_numeric - thermal_factor) < 1e-7

# Logarithmic slope of the amplitude, by finite difference and by formula.
step = 1e-4
log_slope = (np.log(envelope(mean_thickness + step))
             - np.log(envelope(mean_thickness - step))) / (2 * step)
slope_formula = -(1 + x_mean / np.tanh(x_mean)) / mean_thickness
assert abs(log_slope - slope_formula) < 1e-6

k_lateral = 2 * np.pi / (lateral_period * 1e-9)
bending = 1e3 * stiffness * magnetic_thickness * 1e-9 * k_lateral ** 2

print(f"thickness standard deviation: {sigma:.2f} nm")
print(f"mean spacer thickness: {mean_thickness:.1f} nm")
print(f"layer spacing: {layer_spacing:.2f} nm")
print(f"smooth amplitude, each: {smooth_amplitude:.2f} mJ/m2")
print(f"temperature: {temperature:.0f} K")
print(f"electron velocity: {velocity:.1e} m/s")
print(f"magnetic layer thickness: {magnetic_thickness:.1f} nm")
print(f"stiffness Aex: {stiffness * 1e12:.0f} pJ/m")
print(f"lateral period of the coupling: {lateral_period:.0f} nm")
print(f"thermal argument x: {x_mean:.3f} (no unit)")
print(f"thermal factor x/sinh x: {thermal_factor:.3f} (no unit)")
print(f"log slope A'/A: {log_slope:.3f} 1/nm")
print(f"crest shift: {-sigma ** 2 * log_slope:.4f} nm")
print(f"bending energy K: {bending:.3f} mJ/m2")

numeric_fractions = []
for period, percent in zip(periods, (17, 64)):
    q = 2 * np.pi / period
    fraction = retained(q)

    # Gaussian average at several phases, and the slope of F with q.
    for phase in (0.0, 0.7, np.pi / 2, 2.4):
        average = gaussian_average(lambda u: np.cos(q * u + phase))
        assert abs(average - fraction * np.cos(phase)) < 1e-8
    numeric = gaussian_average(lambda u: np.cos(q * u))
    numeric_fractions.append(numeric)
    assert round(100 * numeric) == percent
    dq = 1e-3
    slope = (gaussian_average(lambda u: np.cos((q + dq) * u))
             - gaussian_average(lambda u: np.cos((q - dq) * u))) / (2 * dq)
    assert abs(slope + sigma ** 2 * q * numeric) < 1e-6

    # Standard deviation at which half the amplitude survives.
    half_sigma = period * np.sqrt(2 * np.log(2)) / (2 * np.pi)
    half_numeric = quad(
        lambda z: np.cos(q * half_sigma * z) * np.exp(-z * z / 2)
        / np.sqrt(2 * np.pi), -8, 8)[0]
    assert abs(half_numeric - 0.5) < 1e-7

    # Uniform distribution with the same standard deviation.
    half_width = np.sqrt(3) * sigma
    uniform = quad(lambda u: np.cos(q * u) / (2 * half_width),
                   -half_width, half_width)[0]
    s_uniform = half_width * q
    assert abs(uniform - np.sin(s_uniform) / s_uniform) < 1e-9

    # Whole layers: one alias term must account for the explicit sums.
    q_alias = q - 2 * np.pi / layer_spacing
    alias = retained(q_alias)
    largest_deviation = 0.0
    for center in np.linspace(1.8, 2.6, 161):
        for phase in (0.0, 1.0, 2.0):
            direct = layer_average(center, q, phase)
            continuous = fraction * np.cos(q * center + phase)
            aliased = alias * np.cos(q_alias * center + phase)
            assert abs(direct - continuous - aliased) < 5e-4
            largest_deviation = max(largest_deviation,
                                    abs(direct - continuous))
    assert largest_deviation > 0.9 * alias

    # Amplitude varying with thickness: magnitude and phase of the average.
    a_mean = envelope(mean_thickness)
    real = gaussian_average(
        lambda u: envelope(mean_thickness + u) / a_mean * np.cos(q * u))
    imag = gaussian_average(
        lambda u: envelope(mean_thickness + u) / a_mean * np.sin(q * u))
    varying_fraction = np.hypot(real, imag)
    phase_shift = np.arctan2(imag, real)
    assert abs(phase_shift - q * sigma ** 2 * log_slope) < 0.02

    # Variance at a crest, then the energy gained by twisting.
    variance = gaussian_average(lambda u: (np.cos(q * u) - numeric) ** 2)
    assert abs(variance - 0.5 * (1 - fraction ** 2) ** 2) < 1e-8
    mean_j = smooth_amplitude * fraction
    delta_j = smooth_amplitude * (1 - fraction ** 2)
    biquadratic = delta_j ** 2 / (4 * bending)
    twist = delta_j / (2 * bending)
    gain, twist_numeric = relaxed_energy_gain(
        mean_j, delta_j, bending, np.pi / 2)
    assert abs(gain / biquadratic - 1) < 0.03
    assert abs(twist_numeric / twist - 1) < 0.05
    # At 45 degrees the mean coupling, neglected in the formula, stiffens
    # the twist by a relative amount of about mean_j*cos(theta)/bending.
    gain_45, _ = relaxed_energy_gain(mean_j, delta_j, bending, np.pi / 4)
    allowed = 0.03 + mean_j * np.cos(np.pi / 4) / bending
    assert abs(gain_45 / (0.5 * biquadratic) - 1) < allowed

    print(f"--- period {period:.1f} nm ---")
    print(f"wave number q: {q:.4f} 1/nm")
    print(f"q*sigma: {q * sigma:.4f} rad")
    print(f"exponent q^2 sigma^2/2: {0.5 * (q * sigma) ** 2:.4f} (no unit)")
    print(f"retained, formula: {100 * fraction:.2f} percent")
    print(f"retained, quadrature: {100 * numeric:.2f} percent")
    print(f"averaged amplitude: {mean_j:.4f} mJ/m2")
    print(f"sigma for half amplitude: {half_sigma:.4f} nm")
    print(f"uniform distribution: {100 * uniform:.2f} percent")
    print(f"alias weight: {100 * alias:.2f} percent of J0")
    print(f"alias / retained: {100 * alias / fraction:.1f} percent")
    print(f"retained, varying A: {100 * varying_fraction:.2f} percent")
    print(f"phase shift, varying A: {phase_shift:.3f} rad")
    print(f"lateral amplitude dJ: {delta_j:.4f} mJ/m2")
    print(f"largest twist: {np.degrees(twist):.2f} degrees")
    print(f"biquadratic B: {biquadratic:.4f} mJ/m2")
    print(f"B / averaged: {100 * biquadratic / mean_j:.1f} percent")

# Doubling the period takes the fourth root of the retained fraction.
assert abs(numeric_fractions[0] ** 0.25 - numeric_fractions[1]) < 1e-7
ratio = numeric_fractions[0] / numeric_fractions[1]
print(f"short / long retained: {ratio:.3f} (no unit)")
print("verified")
```

Output:

```
thickness standard deviation: 0.15 nm
mean spacer thickness: 2.0 nm
layer spacing: 0.22 nm
smooth amplitude, each: 0.50 mJ/m2
temperature: 300 K
electron velocity: 5.0e+05 m/s
magnetic layer thickness: 3.0 nm
stiffness Aex: 10 pJ/m
lateral period of the coupling: 20 nm
thermal argument x: 0.987 (no unit)
thermal factor x/sinh x: 0.854 (no unit)
log slope A'/A: -1.153 1/nm
crest shift: 0.0259 nm
bending energy K: 2.961 mJ/m2
--- period 0.5 nm ---
wave number q: 12.5664 1/nm
q*sigma: 1.8850 rad
exponent q^2 sigma^2/2: 1.7765 (no unit)
retained, formula: 16.92 percent
retained, quadrature: 16.92 percent
averaged amplitude: 0.0846 mJ/m2
sigma for half amplitude: 0.0937 nm
uniform distribution: -3.77 percent
alias weight: 5.63 percent of J0
alias / retained: 33.2 percent
retained, varying A: 16.96 percent
phase shift, varying A: -0.329 rad
lateral amplitude dJ: 0.4857 mJ/m2
largest twist: 4.70 degrees
biquadratic B: 0.0199 mJ/m2
B / averaged: 23.5 percent
--- period 1.0 nm ---
wave number q: 6.2832 1/nm
q*sigma: 0.9425 rad
exponent q^2 sigma^2/2: 0.4441 (no unit)
retained, formula: 64.14 percent
retained, quadrature: 64.14 percent
averaged amplitude: 0.3207 mJ/m2
sigma for half amplitude: 0.1874 nm
uniform distribution: 61.14 percent
alias weight: 0.38 percent of J0
alias / retained: 0.6 percent
retained, varying A: 65.15 percent
phase shift, varying A: -0.165 rad
lateral amplitude dJ: 0.2943 mJ/m2
largest twist: 2.85 degrees
biquadratic B: 0.0073 mJ/m2
B / averaged: 2.3 percent
short / long retained: 0.264 (no unit)
verified
```
